# Solving the van der Pauw equation with a bracketed Newton method

At a given carrier density, the mobility quoted for a transistor channel is inversely proportional to its sheet resistance. When the two resistances measured on a four-contact sample differ, one must decide whether their average is good enough or a transcendental equation has to be solved. For the indium gallium arsenide channel treated below, the average gives 8660 cm²/Vs and the equation gives 9650 cm²/Vs, from the same readings and the same carrier density. The equation is worth solving, provided that it has one solution and that the error of the computed root is known.

## The equation and its assumptions

The sheet is thin, uniform and free of holes, and obeys a local, isotropic Ohm's law with sheet resistance \(R_s\). There is no magnetic field. Point contacts 1, 2, 3, 4 lie in this order on the edge. With current \(I\) entering at 1 and leaving at 2, define \(R_A=(V_4-V_3)/I\). With current entering at 2 and leaving at 3, define \(R_B=(V_1-V_4)/I\).

Take first a half-plane with contacts at \(x_1<x_2<x_3<x_4\) on its edge. Current entering at one edge point spreads over half circles of length \(\pi r\), so the radial field is \(IR_s/(\pi r)\) and the potential is \(-(IR_s/\pi)\ln r\) plus a constant. Superposing a source at 1 and a sink at 2 gives

\[
V(x)=-\frac{IR_s}{\pi}\ln\frac{|x-x_1|}{|x-x_2|}.
\]

Let \(\alpha=x_2-x_1\), \(\beta=x_3-x_2\), \(\gamma=x_4-x_3\). Then

\[
R_A=\frac{R_s}{\pi}\left[\ln\frac{\alpha+\beta}{\beta}-\ln\frac{\alpha+\beta+\gamma}{\beta+\gamma}\right],
\qquad
e^{-\pi R_A/R_s}=\frac{\beta(\alpha+\beta+\gamma)}{(\alpha+\beta)(\beta+\gamma)}.
\]

With the source at 2 and the sink at 3, the same steps give

\[
R_B=\frac{R_s}{\pi}\left[\ln\frac{\beta+\gamma}{\gamma}-\ln\frac{\alpha}{\alpha+\beta}\right],
\qquad
e^{-\pi R_B/R_s}=\frac{\alpha\gamma}{(\alpha+\beta)(\beta+\gamma)}.
\]

The numerators add to \(\alpha\beta+\beta^2+\beta\gamma+\alpha\gamma=(\alpha+\beta)(\beta+\gamma)\), which is the common denominator. Hence

\[
e^{-\pi R_A/R_s}+e^{-\pi R_B/R_s}=1. \tag{1}
\]

A sheet without holes can be mapped conformally onto the half-plane. The map preserves Laplace's equation, the condition that no current crosses the free edge, and the total current through a curve, because normal derivatives and lengths scale inversely. The resistances are therefore unchanged, and (1) holds for any such shape.

## One root, and when there is none

Write \(G=1/R_s\) and

\[
F(G)=e^{-\pi R_AG}+e^{-\pi R_BG}-1 .
\]

For positive readings, \(F(0)=1\) and \(F\to-1\) as \(G\to\infty\). Continuity gives at least one root. The derivative

\[
F'(G)=-\pi R_Ae^{-\pi R_AG}-\pi R_Be^{-\pi R_BG}
\]

is negative everywhere. Two roots would require equal values of a strictly decreasing function at two points, so the root is unique.

If one reading is zero or negative, its exponential is at least 1 for \(G>0\), while the other is positive. Then \(F>0\) and no finite positive \(R_s\) exists. Noise on a very small reading can cause this, and the right response is to reject the data, not to return a number.

## Scaling and the bracket

Let \(M=(R_A+R_B)/2\), \(s=R_{\min}/M\), \(l=R_{\max}/M\) and \(u=\pi M/R_s\). Then \(s+l=2\), and (1) becomes

\[
\phi(u)=e^{-su}+e^{-lu}-1=0. \tag{2}
\]

Call the root \(u_*\). For equal readings \(s=l=1\) and \(u_*=\ln2\). In general,

\[
R_s=\frac{\pi M}{\ln2}\,f,\qquad f=\frac{\ln2}{u_*}. \tag{3}
\]

Put \(p=e^{-su_*}\) and \(q=e^{-lu_*}\), so \(p+q=1\). The arithmetic mean is at least the geometric mean:

\[
1=p+q\ge2\sqrt{pq}=2e^{-(s+l)u_*/2}=2e^{-u_*},
\]

and therefore \(u_*\ge\ln2\).

For the upper end, multiply \(su_*=-\ln p\) by \(lu_*=-\ln(1-p)\):

\[
sl\,u_*^2=h(p),\qquad h(p)=\ln p\,\ln(1-p).
\]

Differentiation gives

\[
h'(p)=\frac{k(p)}{p(1-p)},\qquad k(p)=(1-p)\ln(1-p)-p\ln p .
\]

On \(0<p<\tfrac12\), \(k''=1/(1-p)-1/p<0\). This concave function vanishes at both ends of the interval, so it is positive inside, and \(h\) increases up to \(p=\tfrac12\). Since \(h(p)=h(1-p)\), its maximum is \((\ln2)^2\). Thus

\[
\ln2\le u_*\le\frac{\ln2}{\sqrt{sl}},
\qquad
\frac{\pi\sqrt{R_AR_B}}{\ln2}\le R_s\le\frac{\pi(R_A+R_B)}{2\ln2}. \tag{4}
\]

The sheet resistance lies between the values found by using the geometric and the arithmetic mean in the equal-reading formula.

## The iteration

Newton's step is \(u_{k+1}=u_k-\phi(u_k)/\phi'(u_k)\), with

\[
\phi'=-(se^{-su}+le^{-lu})<0,\qquad
\phi''=s^2e^{-su}+l^2e^{-lu}>0 .
\]

Because \(\phi\) is convex, its tangent at \(u_k\) lies on or below the curve. At the root this says

\[
0\ge\phi(u_k)+\phi'(u_k)(u_*-u_k).
\]

Division by the negative \(\phi'(u_k)\) reverses the inequality and gives \(u_*\ge u_{k+1}\). A Newton step from either side thus lands at or left of the root. From the left, \(\phi(u_k)>0\), so the step also moves right. Iterates started at \(\ln2\) rise, stay below \(u_*\), and have a limit. The step tends to zero there, so \(\phi=0\) at the limit, which must be \(u_*\).

A start on the right may overshoot the lower end of the bracket. The guarded algorithm is:

1. Reject non-positive readings. Set \(u_{\rm lo}=\ln2\), \(u_{\rm hi}=\ln2/\sqrt{sl}\), and start at \(u_{\rm lo}\) unless another point is supplied.
2. Evaluate \(\phi(u)\). Stop if it is zero. If it is positive, set \(u_{\rm lo}=u\); if negative, set \(u_{\rm hi}=u\).
3. Form the Newton point. If it lies outside \([u_{\rm lo},u_{\rm hi}]\), replace it by the midpoint.
4. Stop when the change is at most \(10^{-13}\) of the new value; otherwise return to step 2.

A midpoint left of the root starts the monotone sequence. A midpoint right of it halves the bracket. For unequal readings \(u_*>\ln2\), and Newton steps from points close enough to \(u_*\) on the right land inside the bracket, so only finitely many bisections can occur. For equal readings the bracket is the single point \(\ln2\).

## Error of the iteration

Let \(e_k=u_*-u_k\). Taylor's formula about \(u_k\) reads

\[
0=\phi(u_k)+\phi'(u_k)e_k+\tfrac12\phi''(\xi)e_k^2
\]

for some \(\xi\) between \(u_k\) and \(u_*\). Dividing by \(\phi'(u_k)\) and using \(e_{k+1}=e_k+\phi(u_k)/\phi'(u_k)\),

\[
e_{k+1}=\frac{\phi''(\xi)}{2|\phi'(u_k)|}\,e_k^2. \tag{5}
\]

Convergence is quadratic once \(e_k\) is small.

An error bound that needs no knowledge of the root follows from the slope. Since \(\phi''>0\), \(|\phi'|\) decreases with \(u\), and up to \(u_*\) it is at least \(|\phi'(u_{\rm hi})|\). For an iterate left of the root,

\[
\phi(u_k)=\int_{u_k}^{u_*}|\phi'(u)|\,du\ge|\phi'(u_{\rm hi})|\,e_k,
\qquad
e_k\le\frac{\phi(u_k)}{|\phi'(u_{\rm hi})|}. \tag{6}
\]

As \(R_{s,k}=\pi M/u_k\), the error relative to the true value is \((R_{s,k}-R_s)/R_s=e_k/u_k\).

Rounding matters when the readings are very unequal. Then \(e^{-su}\) is close to 1, and subtracting 1 from it loses digits. The remedy is to evaluate \(\phi=\operatorname{expm1}(-su)+e^{-lu}\), where \(\operatorname{expm1}(x)\) computes \(e^x-1\) without that cancellation, and to obtain \(s\) from \(R_{\min}/M\) instead of by subtraction. Against 60-digit bisection of (1), for six reading ratios from 1 to \(10^6\) and starts at both ends of the bracket, the largest relative error was \(2.2\times10^{-16}\).

## Nearly equal and very unequal readings

Let \(\delta=(l-s)/2=|R_A-R_B|/(R_A+R_B)\), so \(s=1-\delta\) and \(l=1+\delta\). Equation (2) becomes \(2e^{-u}\cosh(\delta u)=1\), or

\[
u=\ln2+\ln\cosh(\delta u)\approx\ln2+\tfrac12\delta^2(\ln2)^2 .
\]

Here \(\ln\cosh x\approx x^2/2\), and \(u\) was replaced by \(\ln2\) in the small term. To order \(\delta^2\),

\[
f\approx1-\frac{\ln2}{2}\,\delta^2. \tag{7}
\]

The first correction is quadratic, so slightly unequal readings may be averaged.

In the opposite limit, \(s\to0\) and \(l\to2\), (2) reduces to \(su\approx e^{-2u}\), and the root grows only logarithmically with the ratio. For a ratio of 1000 it is \(u_*=2.6285\). At the start \(u=\ln2\), \(e^{-lu}\) is much larger than \(su\), so \(\phi\approx e^{-lu}\), \(|\phi'|\approx le^{-lu}\), and the step is about \(1/l\approx\tfrac12\). Several such steps precede the quadratic phase; the whole run takes nine.

From the upper end, \(u=10.9706\), the first Newton point would be \(-0.1211\), a negative sheet resistance. The guard replaces it, and the run also takes nine steps, two of them bisections.

## Worked example

A 6 mm × 5 mm piece with an InGaAs quantum-well channel at 300 K has contacts at its corners. The chosen readings are \(R_A=121\ \Omega\) and \(R_B=38\ \Omega\). Then

\[
M=79.5\ \Omega,\quad
s=\frac{38}{79.5}=0.47799,\quad
l=\frac{121}{79.5}=1.52201,\quad
\delta=0.52201 .
\]

The bracket is \(0.693147\le u_*\le0.812659\), or \(307.33\le R_s\le360.32\) Ω per square. At \(u_0=\ln2\) the exponentials are 0.71798 and 0.34820, so \(\phi=0.06618\) and

\[
\phi'=-(0.47799\times0.71798+1.52201\times0.34820)=-0.87315 .
\]

The first step gives

\[
u_1=0.69315+\frac{0.06618}{0.87315}=0.76894 .
\]

| \(k\) | \(u_k\) | \(R_{s,k}\) (Ω per square) |
|---|---|---|
| 0 | 0.693147 | 360.323 |
| 1 | 0.768940 | 324.806 |
| 2 | 0.772296 | 323.395 |
| 3 | 0.772302 | 323.392 |

The iterates of \(u\) rise, as proved, and those of \(R_s\) fall. After one step the error in \(u\) is \(3.36\times10^{-3}\), and (6) bounds it by \(3.52\times10^{-3}\). The relative error of \(R_s\) is then \(3.36\times10^{-3}/0.76894=0.44\%\). The limiting factor in (5) is 0.54546, and a high-precision run gives the same five digits for \(e_3/e_2^2\).

The result is \(R_s=323.4\) Ω per square with \(f=0.8975\). At the root the exponentials are 0.30868 and 0.69132, which add to 1. Setting \(f=1\) would make \(R_s\) too large by 11.4%. The small-asymmetry law (7) gives \(f=0.9056\), which is 0.9% high even though \(\delta\) exceeds one half.

A start outside the bracket shows a numerical danger. From \(u=20\), an unguarded Newton step goes to \(-2.965\times10^4\), where \(e^{-lu}\) overflows double precision.

## Errors of the readings

Let \(a=\pi R_A/R_s\) and \(b=\pi R_B/R_s\). Then \(da=a(d\ln R_A-d\ln R_s)\), and similarly for \(b\). The differential of \(e^{-a}+e^{-b}=1\) is

\[
ae^{-a}(d\ln R_A-d\ln R_s)+be^{-b}(d\ln R_B-d\ln R_s)=0,
\]

which gives

\[
d\ln R_s=w_A\,d\ln R_A+w_B\,d\ln R_B,\qquad
w_A=\frac{ae^{-a}}{ae^{-a}+be^{-b}},\quad w_B=1-w_A. \tag{8}
\]

A common scale error therefore passes to \(R_s\) unchanged. Here \(w_A=0.5871\) and \(w_B=0.4129\), in agreement with finite differences of the solver. The absolute sensitivities are

\[
\frac{\partial R_s}{\partial R_A}=\frac{323.4\times0.5871}{121}=1.57,\qquad
\frac{\partial R_s}{\partial R_B}=\frac{323.4\times0.4129}{38}=3.51 .
\]

Per ohm, the smaller reading matters more. Independent errors of 0.2 Ω give

\[
0.2\sqrt{1.57^2+3.51^2}=0.77
\]

ohms per square, or 0.24%. Two Newton steps already leave an error of only 0.003 Ω per square, so further iterations do not improve the measurement.

## What the readings cannot reveal

Suppose the sheet has principal resistances \(\rho_x,\rho_y\). Put \(\rho=\sqrt{\rho_x\rho_y}\), \(X=x\sqrt{\rho_x/\rho}\), \(Y=y\sqrt{\rho_y/\rho}\). Continuity of current becomes

\[
\frac1{\rho_x}\frac{\partial^2V}{\partial x^2}+\frac1{\rho_y}\frac{\partial^2V}{\partial y^2}
=\frac1\rho\left(\frac{\partial^2V}{\partial X^2}+\frac{\partial^2V}{\partial Y^2}\right)=0 .
\]

The current crossing a line element along \(y\) is

\[
-\frac{1}{\rho_x}\frac{\partial V}{\partial x}\,dy
=-\frac1{\rho_x}\sqrt{\frac{\rho_x}{\rho_y}}\,\frac{\partial V}{\partial X}\,dY
=-\frac1\rho\frac{\partial V}{\partial X}\,dY,
\]

and likewise with the axes exchanged. The stretched sheet is isotropic with resistance \(\rho\), so (1) returns \(\sqrt{\rho_x\rho_y}\).

A square with \(\rho_x/\rho_y=1.44\) stretches into a 6:5 rectangle. Resistor-network solutions of Laplace's equation with unit \(\rho\) gave readings 0.37423 and 0.11753 for this square, and 0.37421 and 0.11752 for an isotropic 6:5 rectangle. The recovered sheet resistances were 1.00019 and 1.00015. Unequal readings alone do not distinguish shape from anisotropy.

## The real channel

A sheet density \(n=2\times10^{12}\) cm⁻², taken as known from a separate measurement, gives

\[
\mu=\frac1{enR_s}=9650\ \text{cm}^2/\text{Vs}.
\]

Both values are of the usual order for such channels at room temperature. The assumption of point contacts must also be checked, because real contacts have a finite size. In the network model, 1 mm square metal contacts at the corners lower the apparent \(R_s\) by 3.7%, with 3.73% and 3.68% on grids of 0.1 and 0.05 mm. If the readings came from such contacts, the corrected value would be about \(323.4/(1-0.037)=336\) Ω per square, and the mobility about 9300 cm²/Vs. This is an estimate: such contacts would also raise the ratio of the readings on an isotropic 6:5 piece from 3.18 to about 3.26, whereas the chosen readings have the point-contact ratio. The shift exceeds the reading error by more than a factor of ten. Smaller contacts or a contact correction are then worth more than a better voltmeter.

Temperature drift, non-local conduction and carrier heating matter less here than the contact size. A 1 K drift changes \(R_s\) by 0.33%, if \(\mu\propto1/T\) at fixed density, which is comparable to the reading error. The mean free path, 225 nm, is \(2.3\times10^{-4}\) of the contact side, which supports a local Ohm's law. At 10 μA, the field scale at a contact is \(E\approx0.03\) V/cm, and the energy gained per free path is about \(3\times10^{-5}\,kT\). Heating is set by the power per carrier, \(e\mu E^2\), times the energy relaxation time. Even for a time as long as 100 ps this product is only about \(4\times10^{-8}\,kT\), so carrier heating is negligible. With a rough effective mass of 0.043 electron masses in one parabolic subband, the Fermi energy is \(4.3\,kT\). Nonparabolicity and, in wells wider than about 10 nm, the filling of a second subband lower this figure, so it and the free path are rough values. The gas is moderately degenerate, but this does not affect (1), whose derivation uses Ohm's law and assumes no particular carrier statistics. A conducting layer in parallel is more serious for the mobility: if it carried 10% of the sheet conductance while \(n\) counted the channel alone, the inferred mobility would be \(1/0.9\) times the true one, or 11% high.

## Calculated quantities

```
RA, RB = 121.0, 38.0 ohm; ratio = 3.1842
mean M = 79.50 ohm; delta = 0.52201
s, l = 0.47799, 1.52201
bracket in u = 0.693147 to 0.812659
bracket in Rs = 307.33 to 360.32 ohm/sq
iterate 0: u = 0.693147180560, Rs = 360.32263128 ohm/sq
iterate 1: u = 0.768939894397, Rs = 324.80642217 ohm/sq
iterate 2: u = 0.772296170464, Rs = 323.39486522 ohm/sq
iterate 3: u = 0.772302333174, Rs = 323.39228464 ohm/sq
iterate 4: u = 0.772302333194, Rs = 323.39228463 ohm/sq
bisections used = 0
Rs = 323.392 ohm/sq; f = 0.89751
two exponentials = 0.30868, 0.69132
f from small-asymmetry law = 0.90556
error of Rs if f is set to 1 = 11.42 %
convergence constant: formula 0.54546, seen 0.54546
iterate 1 error in u: true 3.362e-03, bound 3.519e-03
sensitivity weights A, B = 0.5871, 0.4129
reading error = 0.2 ohm -> Rs error = 0.77 ohm/sq
unguarded step from u = 20 goes to u = -2.965e+04
ratio 1000: upper end u = 10.9706, Newton goes to -0.1211
ratio 1000: root u = 2.628530
ratio 1000 from left: 9 steps, 0 bisections
ratio 1000 from right: 9 steps, 2 bisections
worst relative solver error, ratios 1 to 1e6 = 2.2e-16
6x5 rectangle, Rs=1: RA, RB = 0.37421, 0.11752
6x5 rectangle: ratio = 3.1841, recovered Rs = 1.000154
square, rho_x/rho_y = 1.44: RA, RB = 0.37423, 0.11753
anisotropic square: recovered sqrt(rho_x rho_y) = 1.000187
sheet density (given) = 2.0e+12 cm^-2
mobility = 9650 cm2/Vs
mobility if f is set to 1 = 8661 cm2/Vs
contact side = 1.0 mm; Rs shift, coarse grid = -3.729 %
Rs shift from contacts, fine grid = -3.683 %
Rs shift from contacts = -11.91 ohm/sq
1 K drift at 300 K, mobility ~ 1/T: Rs change = 0.33 %
mean free path = 225 nm
mean free path / contact side = 2.3e-04
mass ratio (rough) = 0.043; Fermi energy = 111 meV
kT = 25.9 meV; Fermi energy / kT = 4.3
current = 10 uA; field scale at contact = 0.0323 V/cm
energy gained per free path / kT = 2.8e-05
```
